# Combining Two In-Plane Magnetic Anisotropies into One Easy Axis: verification in Python

```python
# Result under test: two in-plane uniaxial anisotropies
#   E(phi) = K1 sin^2(phi) + K2 sin^2(phi - delta)
# equal one uniaxial term K sin^2(phi - psi) plus a constant, with
#   K = sqrt(K1^2 + K2^2 + 2 K1 K2 cos 2delta),
#   2 psi = atan2(K2 sin 2delta, K1 + K2 cos 2delta).
# phi: magnetisation angle from axis 1; delta: angle of axis 2;
# K1, K2, K: energy densities (eV/nm^3); psi: equivalent easy axis.
# Numerical extrema, diagonalization and quadrature test the formulas.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jnp_zeros

deg = np.pi / 180


def energy(phi, k1, k2, delta, k4=0.0):
    return (k1*np.sin(phi)**2 + k2*np.sin(phi - delta)**2
            + k4/4*np.sin(2*phi)**2)


def equivalent(k1, k2, delta):
    c = k1 + k2*np.cos(2*delta)
    s = k2*np.sin(2*delta)
    return np.hypot(c, s), 0.5*np.arctan2(s, c)


def search(k1, k2, delta, k4=0.0):
    """Barrier and easy angle found directly from the energy curve."""
    grid = np.linspace(-np.pi/2, np.pi/2, 721)
    values = energy(grid, k1, k2, delta, k4)
    step = grid[1] - grid[0]
    found = []
    for sign, index in ((1, np.argmin(values)), (-1, np.argmax(values))):
        centre = grid[index]
        fit = minimize_scalar(
            lambda u: sign*energy(centre + u, k1, k2, delta, k4),
            bounds=(-2*step, 2*step), method="bounded",
            options={"xatol": 1e-11})
        found.append((centre + fit.x, sign*fit.fun))
    return found[1][1] - found[0][1], found[0][0]


def axis_difference(a, b):
    return (a - b + np.pi/2) % np.pi - np.pi/2


# General tests on random strengths and angles
rng = np.random.default_rng(4)
phis = np.linspace(0, 2*np.pi, 97)
for _ in range(60):
    k1, k2 = rng.uniform(0.3, 3.0, 2)
    delta = rng.uniform(0.05, np.pi - 0.05)
    k, psi = equivalent(k1, k2, delta)
    barrier, easy = search(k1, k2, delta)
    assert abs(barrier - k) < 1e-9
    assert abs(axis_difference(easy, psi)) < 1e-5
    single = k*np.sin(phis - psi)**2 + (k1 + k2 - k)/2
    assert np.allclose(energy(phis, k1, k2, delta), single, atol=1e-12)
    assert abs(barrier**2 - (k1-k2)**2
               - 4*k1*k2*np.cos(delta)**2) < 1e-8
    assert abs(k1*np.sin(2*easy) - k2*np.sin(2*(delta-easy))) < 1e-5
    if delta < np.pi/2:
        assert 0 < easy < delta
        assert (easy < delta/2) == (k1 > k2)

# Worked element: round, rough values in the CoFeB free-layer regime
K1, K2, delta = 4.0e-5, 1.5e-5, 60*deg
length, width, thickness = 150.0, 100.0, 3.0       # nm
temperature = 300.0                                # K
K_plane = 2.0e-3                                   # eV/nm^3
stiffness = 0.10                                   # eV/nm
K4 = 1.0e-6                                        # eV/nm^3
volume = np.pi/4*length*width*thickness
kT = const.k*temperature/const.e
to_SI = const.e*1e27
K, psi = equivalent(K1, K2, delta)
barrier, easy = search(K1, K2, delta)
assert abs(barrier/K - 1) < 1e-8
assert abs(axis_difference(easy, psi)) < 1e-5

# Three-dimensional quadratic form, including the easy-plane term
n1 = np.array([1.0, 0.0, 0.0])
n2 = np.array([np.cos(delta), np.sin(delta), 0.0])
form = -K1*np.outer(n1, n1) - K2*np.outer(n2, n2)
form[2, 2] += K_plane
levels, directions = np.linalg.eigh(form)
assert abs((levels[1] - levels[0])/K - 1) < 1e-9
assert abs(directions[2, 0]) < 1e-12 and abs(directions[2, 1]) < 1e-12
easy_3d = np.arctan2(directions[1, 0], directions[0, 0])
assert abs(axis_difference(easy_3d, psi)) < 1e-9
pole_barrier = (levels[2] - levels[0])*volume
assert pole_barrier > K*volume

# Equal perpendicular terms: cancellation and its tolerances
flat = energy(phis, K1, K1, np.pi/2)
assert np.ptp(flat) < 1e-12*K1
assert np.allclose(flat, K1, rtol=1e-12)
_, before = search(K1, K1, 89*deg)
_, after = search(K1, K1, 91*deg)
assert abs(before - 44.5*deg) < 1e-5
assert abs(after + 44.5*deg) < 1e-5
angle_tol = brentq(lambda e: search(K1, K1, np.pi/2-e)[0]*volume/kT - 1,
                   0.05*deg, 5*deg)
ratio_tol = brentq(lambda x: search(K1, K1*(1-x), np.pi/2)[0]*volume/kT - 1,
                   0.001, 0.2)
assert abs(angle_tol/np.arcsin(kT/(2*K1*volume)) - 1) < 1e-5
assert abs(ratio_tol/(kT/(K1*volume)) - 1) < 1e-5

# Thermal spread in one well; the harmonic law has a small quartic error
beta_barrier = K*volume/kT


def weight(u):
    return np.exp(-beta_barrier*np.sin(u)**2)


norm = quad(weight, -np.pi/2, np.pi/2, points=[0])[0]
second = quad(lambda u: u*u*weight(u), -np.pi/2, np.pi/2, points=[0])[0]
spread = np.sqrt(second/norm)
spread_harmonic = np.sqrt(kT/(2*K*volume))
assert abs(spread/spread_harmonic - 1) < 0.02

# Fourth-order term: axis shift and barrier left after cancellation
_, easy4 = search(K1, K2, delta, K4)
shift = axis_difference(easy4, psi)
shift_formula = -K4*np.sin(4*psi)/(4*K)
assert abs(shift/shift_formula - 1) < 0.05         # first order in K4/K
left4 = search(K1, K1, np.pi/2, K4)[0]*volume
assert abs(left4/(K4*volume/4) - 1) < 1e-6


# Non-uniform reversal: count unstable modes of a strip at the hard angle
def unstable_modes(strip_length, cells=300):
    h = strip_length/cells
    lap = 2*np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
    lap[0, 0] = lap[-1, -1] = 1
    return np.sum(np.linalg.eigvalsh(stiffness*lap/h**2
                                     - K*np.eye(cells)) < 0)


critical_length = np.pi*np.sqrt(stiffness/K)
assert unstable_modes(0.98*critical_length) == 1
assert unstable_modes(1.02*critical_length) == 2
assert unstable_modes(length) == 1


def ellipse_mode(a, b, degree=6):
    """Lowest non-zero free-edge eigenvalue of minus the Laplacian."""
    x, wx = np.polynomial.legendre.leggauss(16)
    r, wr = (x + 1)/2, wx/2
    t = np.arange(40)*2*np.pi/40
    u = np.outer(r, np.cos(t)).ravel()
    v = np.outer(r, np.sin(t)).ravel()
    w = np.outer(r*wr, np.full(40, 2*np.pi/40)).ravel()
    powers = [(i, j) for i in range(degree+1) for j in range(degree+1-i)]
    f = np.array([u**i*v**j for i, j in powers])
    fx = np.array([i*u**max(i-1, 0)*v**j/a for i, j in powers])
    fy = np.array([j*u**i*v**max(j-1, 0)/b for i, j in powers])
    return eigh((fx*w) @ fx.T + (fy*w) @ fy.T, (f*w) @ f.T,
                eigvals_only=True)[1]


assert abs(ellipse_mode(1, 1)/jnp_zeros(1, 1)[0]**2 - 1) < 1e-4
bending = stiffness*ellipse_mode(length/2, width/2)
assert bending > K

# Two tempting but wrong rules
wrong_K = np.hypot(K1 + K2*np.cos(delta), K2*np.sin(delta))
wrong_psi = K2*delta/(K1 + K2)
assert abs(wrong_K/barrier - 1) > 0.1
assert abs(wrong_psi - easy) > 1*deg

print("INPUTS (round, rough CoFeB-like values)")
print(f"K1 (shape) = {K1:.2e} eV/nm^3")
print(f"K2 (growth-induced) = {K2:.2e} eV/nm^3")
print(f"delta = {delta/deg:.1f} deg")
print(f"length, width, thickness = {length:.0f}, {width:.0f}, "
      f"{thickness:.0f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"easy-plane density = {K_plane:.2e} eV/nm^3")
print(f"exchange stiffness A = {stiffness:.2f} eV/nm")
print(f"fourth-order K4 = {K4:.2e} eV/nm^3")
print("EQUIVALENT ANISOTROPY")
print(f"C = K1 + K2 cos 2delta = {K1+K2*np.cos(2*delta):.3e} eV/nm^3")
print(f"S = K2 sin 2delta = {K2*np.sin(2*delta):.3e} eV/nm^3")
print(f"K = {K:.3e} eV/nm^3")
print(f"K converted = {K*to_SI:.0f} J/m^3")
print(f"2 psi = {2*psi/deg:.2f} deg")
print(f"psi from axis 1 = {psi/deg:.2f} deg")
print(f"constant (K1+K2-K)/2 = {(K1+K2-K)/2:.3e} eV/nm^3")
print(f"numerical barrier density = {barrier:.3e} eV/nm^3")
print(f"numerical easy angle = {easy/deg:.2f} deg")
print(f"wrong K, vectors at delta = {wrong_K:.3e} eV/nm^3")
print(f"wrong psi, weighted mean angle = {wrong_psi/deg:.2f} deg")
print(f"volume = {volume:.0f} nm^3")
print(f"barrier K V = {K*volume:.3f} eV")
print(f"kT = {kT:.5f} eV")
print(f"K V / kT = {beta_barrier:.1f}")
print(f"K1 V / kT, shape alone = {K1*volume/kT:.1f}")
print("SWEEP OF delta, same K1 and K2")
for d in (0, 30, 60, 90):
    kd, pd = equivalent(K1, K2, d*deg)
    print(f"delta {d:2d} deg: K = {kd:.3e} eV/nm^3, psi = {pd/deg:.2f} deg")
print("CANCELLATION, K2 set equal to K1")
print(f"constant energy at 90 deg = {flat.mean():.2e} eV/nm^3")
print(f"easy angle at delta 89 deg = {before/deg:.2f} deg")
print(f"easy angle at delta 91 deg = {after/deg:.2f} deg")
print(f"K at delta 89 deg = {equivalent(K1, K1, 89*deg)[0]:.3e} eV/nm^3")
print(f"misalignment giving barrier kT = {angle_tol/deg:.3f} deg")
print(f"strength mismatch giving barrier kT = {100*ratio_tol:.2f} %")
print("NEGLECTED EFFECTS")
print(f"thermal rms angle, Boltzmann = {spread/deg:.2f} deg")
print(f"thermal rms angle, harmonic = {spread_harmonic/deg:.2f} deg")
print(f"barrier over the film normal = {pole_barrier:.1f} eV")
print(f"axis shift from K4, numerical = {shift/deg:.3f} deg")
print(f"axis shift from K4, first order = {shift_formula/deg:.3f} deg")
print(f"K4 barrier after cancellation = {left4:.5f} eV")
print(f"K4 barrier / kT = {left4/kT:.2f}")
print(f"critical strip length = {critical_length:.1f} nm")
print(f"ellipse bending cost A mu = {bending:.2e} eV/nm^3")
print(f"A mu / K = {bending/K:.2f}")
print("done: every assertion held")
```

It prints:

```
INPUTS (round, rough CoFeB-like values)
K1 (shape) = 4.00e-05 eV/nm^3
K2 (growth-induced) = 1.50e-05 eV/nm^3
delta = 60.0 deg
length, width, thickness = 150, 100, 3 nm
temperature = 300 K
easy-plane density = 2.00e-03 eV/nm^3
exchange stiffness A = 0.10 eV/nm
fourth-order K4 = 1.00e-06 eV/nm^3
EQUIVALENT ANISOTROPY
C = K1 + K2 cos 2delta = 3.250e-05 eV/nm^3
S = K2 sin 2delta = 1.299e-05 eV/nm^3
K = 3.500e-05 eV/nm^3
K converted = 5608 J/m^3
2 psi = 21.79 deg
psi from axis 1 = 10.89 deg
constant (K1+K2-K)/2 = 1.000e-05 eV/nm^3
numerical barrier density = 3.500e-05 eV/nm^3
numerical easy angle = 10.89 deg
wrong K, vectors at delta = 4.924e-05 eV/nm^3
wrong psi, weighted mean angle = 16.36 deg
volume = 35343 nm^3
barrier K V = 1.237 eV
kT = 0.02585 eV
K V / kT = 47.8
K1 V / kT, shape alone = 54.7
SWEEP OF delta, same K1 and K2
delta  0 deg: K = 5.500e-05 eV/nm^3, psi = 0.00 deg
delta 30 deg: K = 4.924e-05 eV/nm^3, psi = 7.65 deg
delta 60 deg: K = 3.500e-05 eV/nm^3, psi = 10.89 deg
delta 90 deg: K = 2.500e-05 eV/nm^3, psi = 0.00 deg
CANCELLATION, K2 set equal to K1
constant energy at 90 deg = 4.00e-05 eV/nm^3
easy angle at delta 89 deg = 44.50 deg
easy angle at delta 91 deg = -44.50 deg
K at delta 89 deg = 1.396e-06 eV/nm^3
misalignment giving barrier kT = 0.524 deg
strength mismatch giving barrier kT = 1.83 %
NEGLECTED EFFECTS
thermal rms angle, Boltzmann = 5.92 deg
thermal rms angle, harmonic = 5.86 deg
barrier over the film normal = 72.3 eV
axis shift from K4, numerical = -0.276 deg
axis shift from K4, first order = -0.282 deg
K4 barrier after cancellation = 0.00884 eV
K4 barrier / kT = 0.34
critical strip length = 167.9 nm
ellipse bending cost A mu = 6.18e-05 eV/nm^3
A mu / K = 1.77
done: every assertion held
```
